# Which Modulus Drives Long Surface Ripples on a Stressed Bonded Film: verification in Python

```python
# Result under test: a film (thickness h, in-plane stress sigma0) bonded to a
# half-space has a surface ripple a*cos(kx) driven elastically by
# sigma0^2 * k * C(kh) * a, with C = 2/E_eff.  For long ripples E_eff tends to
# the SUBSTRATE plane-strain modulus E' = E/(1-nu^2); for short ones to the film's.
# Sufficient, not necessary: kh, kh*E'_film/E'_sub and kh*E'_sub/E'_film all small.
# With equal film and substrate materials the rule holds at any kh.
# A material is the tuple (c11, c12, c44).  Example units: GPa, nm, J/m^2 = GPa nm.
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def isotropic(young, poisson):
    mu = young / (2 * (1 + poisson))
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    return (lam + 2 * mu, lam, mu)


def plane_modulus(m):
    return m[0] - m[1] ** 2 / m[0]


def state_matrix(m):
    # d/d(ky) of (kU, kV, T, N): displacement and traction amplitudes
    r = m[1] / m[0]
    return np.array([[0, 1, 1 / m[2], 0], [-r, 0, 0, 1 / m[0]],
                     [plane_modulus(m), 0, 0, r], [0, 0, -1, 0]])


def half_space_basis(m):
    # columns: states at the surface for unit T and for unit N (isotropic)
    direct, cross = 2 / plane_modulus(m), 1 / (m[0] + m[1])
    return np.array([[direct, cross], [cross, direct], [1, 0], [0, 1]])


def compliance(layers, base):
    # layers: (material, k*thickness) from the bottom up; returns kU/T at N = 0
    states = half_space_basis(base)
    for material, thickness in layers:
        states = expm(state_matrix(material) * thickness) @ states
        states = states / np.abs(states).max()
    weights = np.linalg.solve(states[2:], [1.0, 0.0])
    return states[0] @ weights


def finite_elements(film, base, kh, amp, nx=20, nf=2, ns=14):
    # Rippled prestressed film (sigma0 = 1, k = 1) on a deep substrate, nine-node
    # elements.  Returns C from energy, C from surface displacement, energy/length.
    depth = 3 * np.pi
    corners = np.concatenate([-depth * (1 - np.arange(ns) / ns) ** 2,
                              np.linspace(0, kh, nf + 1)])
    n_el = ns + nf
    rows = np.interp(np.arange(2 * n_el + 1) / 2, np.arange(n_el + 1), corners)
    ncol = 2 * nx
    ndof = 2 * ncol * len(rows)
    force = np.zeros(ndof)
    ii, jj, vv = [], [], []

    def shape(s):
        return np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])

    def slope(s):
        return np.array([s - 0.5, -2 * s, s + 0.5])

    points = [(-np.sqrt(0.6), 5 / 9), (0.0, 8 / 9), (np.sqrt(0.6), 5 / 9)]
    for ey in range(n_el):
        in_film = ey >= ns
        c11, c12, c44 = film if in_film else base
        stiff = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, c44]])
        for ex in range(nx):
            col = np.tile(2 * ex + np.arange(3), 3)
            row = np.repeat(2 * ey + np.arange(3), 3)
            x = col * 2 * np.pi / ncol
            y = rows[row] + amp * np.cos(x) * np.maximum(rows[row], 0) / kh
            node = row * ncol + col % ncol
            dof = np.column_stack([2 * node, 2 * node + 1]).ravel()
            ke, fe = np.zeros((18, 18)), np.zeros(18)
            for s, ws in points:
                for t, wt in points:
                    dn = np.array([np.outer(shape(t), slope(s)).ravel(),
                                   np.outer(slope(t), shape(s)).ravel()])
                    jac = dn @ np.column_stack([x, y])
                    grad = np.linalg.solve(jac, dn)
                    w = ws * wt * np.linalg.det(jac)
                    b = np.zeros((3, 18))
                    b[0, 0::2], b[1, 1::2] = grad[0], grad[1]
                    b[2, 0::2], b[2, 1::2] = grad[1], grad[0]
                    ke += w * b.T @ stiff @ b
                    if in_film:
                        fe += w * b[0]
            force[dof] += fe
            ii.append(np.repeat(dof, 18))
            jj.append(np.tile(dof, 18))
            vv.append(ke.ravel())
    k_all = coo_matrix((np.concatenate(vv), (np.concatenate(ii), np.concatenate(jj))),
                       shape=(ndof, ndof)).tocsc()
    free = np.arange(2 * ncol, ndof)          # bottom row is clamped
    u = np.zeros(ndof)
    u[free] = spsolve(k_all[free][:, free], -force[free])
    energy = 0.5 * force @ u / (2 * np.pi)
    top = u[-2 * ncol::2]
    x_top = np.arange(ncol) * 2 * np.pi / ncol
    tangential = 2 * np.mean(top * np.sin(x_top))
    return -4 * energy / amp ** 2, -tangential / amp, energy


# ---- half-space: the two states must span the solutions decaying downwards
test_base = isotropic(1.0, 0.2)
basis = half_space_basis(test_base)
image = state_matrix(test_base) @ basis
inner = image[2:]
assert np.allclose(image, basis @ inner, atol=1e-12)
assert np.allclose((inner - np.eye(2)) @ (inner - np.eye(2)), 0, atol=1e-12)

# ---- layered solution against finite elements of the rippled body
print("Finite-element check at kh = 0.3 (C times E'_sub):")
for ratio in (0.2, 5.0):
    film_t = isotropic(ratio, 0.3)
    c_lay = compliance([(film_t, 0.3)], test_base)
    c_en, c_su, _ = finite_elements(film_t, test_base, 0.3, 0.006)
    es = plane_modulus(test_base)
    print(f" E_film/E_sub={ratio:3.1f}: layered {c_lay*es:.4f}, "
          f"energy {c_en*es:.4f}, surface {c_su*es:.4f}")
    assert abs(c_en / c_lay - 1) < 4e-3 and abs(c_su / c_lay - 1) < 4e-3

# ---- limits and first correction in kh
for ratio in (0.1, 1.0, 10.0):
    film_t = isotropic(ratio, 0.3)
    es, ef = plane_modulus(test_base), plane_modulus(film_t)
    small = 1e-5
    measured = (compliance([(film_t, small)], test_base) - 2 / es) / small
    beta = (1 + 0.2) * (1 - 2 * 0.2) / 1.0
    predicted = -4 * ef / es ** 2 + 2 * beta + 1 / film_t[2]
    assert abs(measured - predicted) < 2e-3 * abs(predicted) + 1e-4
    assert abs(compliance([(film_t, small)], test_base) * es / 2 - 1) < 1e-3
    assert abs(compliance([(film_t, 12.0)], test_base) * ef / 2 - 1) < 1e-4
same = compliance([(test_base, 0.7)], test_base) * plane_modulus(test_base) / 2
assert abs(same - 1) < 1e-10

# ---- membrane crossover: kh*E'_film/E'_sub = 1 while kh becomes small
errors = []
for kh in (0.01, 0.001):
    unit = plane_modulus(isotropic(1.0, 0.3))
    film_t = isotropic(plane_modulus(test_base) / (kh * unit), 0.3)
    membrane = 2 / (plane_modulus(test_base) + 2 * kh * plane_modulus(film_t))
    errors.append(abs(compliance([(film_t, kh)], test_base) / membrane - 1))
print(f"Membrane formula error: {errors[0]:.2e} at kh=0.01, {errors[1]:.2e} at kh=0.001")
assert errors[1] < 0.01 and 5 < errors[0] / errors[1] < 20

print("E_eff/E'_sub (both Poisson ratios 0.3) at kh = 0.01, 0.1, 1, 5:")
for ratio in (0.1, 1.0, 10.0):
    b3, f3 = isotropic(1.0, 0.3), isotropic(ratio, 0.3)
    vals = [2 / compliance([(f3, q)], b3) / plane_modulus(b3) for q in (0.01, 0.1, 1, 5)]
    print(f" E'_film/E'_sub={ratio:4.1f}: " + ", ".join(f"{v:.3f}" for v in vals))

# ---- worked example: strained silicon on thick silica (rough typical inputs)
E_si, nu_si, E_ox, nu_ox = 130.0, 0.28, 72.0, 0.17
h, strain, gamma = 6.0, 0.004, 1.2
silicon, oxide = isotropic(E_si, nu_si), isotropic(E_ox, nu_ox)
sigma0 = E_si / (1 - nu_si) * strain
Ef, Es = plane_modulus(silicon), plane_modulus(oxide)


def critical_k(film=silicon, base=oxide, stress=sigma0, stiffness=gamma,
               oxide_thickness=None, wetting=0.0):
    def balance(k):
        if oxide_thickness is None:
            c = compliance([(film, k * h)], base)
        else:
            c = compliance([(base, k * oxide_thickness), (film, k * h)], silicon)
        return stress ** 2 * c + wetting / k - stiffness * k
    return brentq(balance, 1e-3, 0.05, xtol=1e-13)


kc = critical_k()
lam_c = 2 * np.pi / kc
lam_sub = np.pi * gamma * Es / sigma0 ** 2
lam_film = np.pi * gamma * Ef / sigma0 ** 2
C_c = compliance([(silicon, kc * h)], oxide)
beta_ox = (1 + nu_ox) * (1 - 2 * nu_ox) / E_ox
C_first = 2 / Es + kc * h * (-4 * Ef / Es ** 2 + 2 * beta_ox + 1 / silicon[2])
assert abs(lam_sub / lam_c - 1) < abs(lam_film / lam_c - 1)

print(f"Input: silicon E={E_si:.0f} GPa, nu={nu_si}; silica E={E_ox:.0f} GPa, nu={nu_ox}")
print(f"Input: h={h:.0f} nm, strain={100*strain:.1f} %, surface energy={gamma} J/m^2")
print(f"Film stress sigma0 = {sigma0:.3f} GPa")
print(f"Plane-strain moduli: film {Ef:.1f} GPa, substrate {Es:.1f} GPa")
print(f"Critical wavelength, layered solution: {lam_c:.0f} nm")
print(f"Critical wavelength, substrate modulus: {lam_sub:.0f} nm ({100*(lam_sub/lam_c-1):+.1f} %)")
print(f"Critical wavelength, film modulus: {lam_film:.0f} nm ({100*(lam_film/lam_c-1):+.1f} %)")
print(f"At critical: k={kc:.5f} 1/nm, kh={kc*h:.4f}, kh*E'f/E's={kc*h*Ef/Es:.4f}")
print(f"E_eff at critical: {2/C_c:.1f} GPa; with first correction only: {2/C_first:.1f} GPa")


def growth(k, thickness):   # surface-diffusion rate divided by Mullins coefficient
    return k ** 3 * (sigma0 ** 2 * compliance([(silicon, k * thickness)], oxide) / gamma - k)


def fastest_k(thickness, upper):
    return minimize_scalar(lambda q: -growth(q * upper, thickness) / upper ** 4,
                           bounds=(0.05, 1.0), method="bounded",
                           options={"xatol": 1e-9}).x * upper


k_fast = fastest_k(h, kc)
k_thin = 2 * np.pi / lam_sub
assert abs(fastest_k(1e-4, k_thin) / k_thin - 0.75) < 1e-3
print(f"Fastest wavelength (surface diffusion): {2*np.pi/k_fast:.0f} nm, k/k_c={k_fast/kc:.3f}")

# the energy change caused by the ripple changes sign at the critical wavelength
totals = []
for factor in (0.97, 1.03):
    k = factor * kc
    amp = 0.02 * k * h
    elastic = finite_elements(silicon, oxide, k * h, amp)[2] * sigma0 ** 2 / k
    phase = np.arange(400) * 2 * np.pi / 400
    surface = gamma * np.mean(np.sqrt(1 + (amp * np.sin(phase)) ** 2) - 1)
    totals.append((elastic + surface) / surface)
print(f"Energy changes caused by the ripple, (elastic+surface)/surface: {totals[0]:+.4f} at 0.97 k_c, {totals[1]:+.4f} at 1.03 k_c")
assert totals[0] < 0 < totals[1]
coarse = finite_elements(silicon, oxide, kc * h, 0.02 * kc * h, 12, 1, 8)[0]
fine = finite_elements(silicon, oxide, kc * h, 0.02 * kc * h, 24, 2, 16)[0]
print(f"Mesh test, E_eff: coarse {2/coarse:.3f}, fine {2/fine:.3f} GPa, "
      f"shift {100*(coarse/fine-1):+.3f} % in C")
assert abs(fine / C_c - 1) < 3e-3 and abs(coarse / fine - 1) < 1e-2

# ---- size of neglected effects, as shifts of the critical wavelength


def report(label, k_new):
    print(f" {label}: {2*np.pi/k_new:.0f} nm ({100*(kc/k_new-1):+.1f} %)")


print("Critical wavelength with neglected effects (rough inputs):")
report("cubic silicon film, ripple and film normal along cube axes, c=165.7, 63.9, 79.6 GPa", critical_k(film=(165.7, 63.9, 79.6)))
report("oxide 1000 nm thick on silicon", critical_k(oxide_thickness=1000.0))
report("oxide 145 nm thick on silicon", critical_k(oxide_thickness=145.0))
report("hot moduli at unchanged film strain: silicon -6 %, silica +10 %",
       critical_k(film=isotropic(0.94 * E_si, nu_si), base=isotropic(1.10 * E_ox, nu_ox),
                  stress=0.94 * sigma0))
bulk = oxide[1] + 2 * oxide[2] / 3
mu_half = oxide[2] / 2
soft_oxide = (bulk + 4 * mu_half / 3, bulk - 2 * mu_half / 3, mu_half)
report("oxide shear modulus halved by viscous flow", critical_k(base=soft_oxide))
hamaker_eV = 0.6
hamaker = hamaker_eV * constants.e / 1e-18        # GPa nm^3
report(f"van der Waals, Hamaker constant {hamaker_eV} eV",
       critical_k(wetting=hamaker / (2 * np.pi * h ** 4)))
report("surface stiffness doubled", critical_k(stiffness=2 * gamma))
surface_stress = 1.0
print(f"Surface-stress load / film load (1 N/m): {surface_stress*kc/sigma0:.4f}")
print(f"Geometric prestress term sigma0*kh/E'_sub: {sigma0*kc*h/Es:.1e}")
print(f"Ripple growth time / hole-opening time h^4/B: {1/(h**4*growth(k_fast, h)):.1e}")
print("done: every assertion held")
```

It prints:

```
Finite-element check at kh = 0.3 (C times E'_sub):
 E_film/E_sub=0.2: layered 5.5142, energy 5.5137, surface 5.5143
 E_film/E_sub=5.0: layered 0.6439, energy 0.6438, surface 0.6439
Membrane formula error: 5.28e-03 at kh=0.01, 5.03e-04 at kh=0.001
E_eff/E'_sub (both Poisson ratios 0.3) at kh = 0.01, 0.1, 1, 5:
 E'_film/E'_sub= 0.1: 0.872, 0.412, 0.122, 0.100
 E'_film/E'_sub= 1.0: 1.000, 1.000, 1.000, 1.000
 E'_film/E'_sub=10.0: 1.192, 2.813, 6.614, 9.972
Input: silicon E=130 GPa, nu=0.28; silica E=72 GPa, nu=0.17
Input: h=6 nm, strain=0.4 %, surface energy=1.2 J/m^2
Film stress sigma0 = 0.722 GPa
Plane-strain moduli: film 141.1 GPa, substrate 74.1 GPa
Critical wavelength, layered solution: 607 nm
Critical wavelength, substrate modulus: 536 nm (-11.7 %)
Critical wavelength, film modulus: 1020 nm (+68.1 %)
At critical: k=0.01036 1/nm, kh=0.0622, kh*E'f/E's=0.1183
E_eff at critical: 83.9 GPa; with first correction only: 86.4 GPa
Fastest wavelength (surface diffusion): 810 nm, k/k_c=0.749
Energy changes caused by the ripple, (elastic+surface)/surface: -0.0342 at 0.97 k_c, +0.0323 at 1.03 k_c
Mesh test, E_eff: coarse 83.973, fine 83.923 GPa, shift -0.060 % in C
Critical wavelength with neglected effects (rough inputs):
 cubic silicon film, ripple and film normal along cube axes, c=165.7, 63.9, 79.6 GPa: 615 nm (+1.4 %)
 oxide 1000 nm thick on silicon: 607 nm (+0.0 %)
 oxide 145 nm thick on silicon: 634 nm (+4.5 %)
 hot moduli at unchanged film strain: silicon -6 %, silica +10 %: 720 nm (+18.6 %)
 oxide shear modulus halved by viscous flow: 457 nm (-24.7 %)
 van der Waals, Hamaker constant 0.6 eV: 563 nm (-7.1 %)
 surface stiffness doubled: 1149 nm (+89.4 %)
Surface-stress load / film load (1 N/m): 0.0143
Geometric prestress term sigma0*kh/E'_sub: 6.1e-04
Ripple growth time / hole-opening time h^4/B: 5.7e+05
done: every assertion held
```
